# Gaunt and Breit operators from one-photon exchange and their gauge term: test program

```python
"""
Result under test (Hartree atomic units, c = 1/alpha, s = |r1 - r2|, q = omega/c):
one-photon exchange between Dirac electrons is
  Feynman gauge: (1 - a1.a2) exp(iqs)/s
  Coulomb gauge: 1/s - a1.a2 exp(iqs)/s - (a1.grad)(a2.grad) (exp(iqs)-1)/(q^2 s)
with a1, a2 the Dirac alpha matrices. Their q -> 0 limits contain the operators
  Gaunt = -a1.a2/s,   Breit = -(a1.a2 + a1.n a2.n)/(2s),   n = (r1 - r2)/s,
and Breit - Gaunt = gauge term = [h1,[h2,s]]/(2c^2), h = one-electron Dirac operator.
Orbitals: P, Q = large and small radial functions in the field of a point charge Z.
Tensor kernels acting between the alpha matrices are written F*delta_ij + G*n_i*n_j.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import gamma as gamma_function

C = 1.0 / physical_constants["fine-structure constant"][0]
EV = physical_constants["Hartree energy in eV"][0]


def orbital(n, kappa, Z, c):
    """Energy (rest energy removed) and radial functions from the Dirac equation."""
    zeta = Z / c
    g = np.sqrt(kappa**2 - zeta**2)
    nr = n - abs(kappa)
    energy = c**2 * np.expm1(-0.5 * np.log1p((zeta / (nr + g))**2))
    lam = np.sqrt(-energy * (2 * c**2 + energy)) / c / Z
    # polynomial coefficients in Z*r: null vector of the radial equations
    M = np.zeros((2 * (nr + 2), 2 * (nr + 1)))
    for k in range(nr + 2):
        if k <= nr:
            M[2*k, 2*k] = g + k + kappa
            M[2*k, 2*k+1] = -zeta
            M[2*k+1, 2*k+1] = g + k - kappa
            M[2*k+1, 2*k] = zeta
        if k >= 1:
            M[2*k, 2*k-2] = -lam
            M[2*k, 2*k-1] = -(energy + 2 * c**2) / (c * Z)
            M[2*k+1, 2*k-1] = -lam
            M[2*k+1, 2*k-2] = energy / (c * Z)
    _, sing, vh = np.linalg.svd(M)
    assert sing[-1] < 1e-9 * sing[0], "energy is not a Dirac eigenvalue"
    a, b = vh[-1][0::2], vh[-1][1::2]
    norm = 0.0
    for i in range(nr + 1):
        for j in range(nr + 1):
            m = 2 * g + i + j + 1
            norm += (a[i]*a[j] + b[i]*b[j]) * gamma_function(m) / (2*lam)**m
    scale = np.sqrt(Z / norm)

    def radial(r):
        x = Z * r
        common = scale * x**g * np.exp(-lam * x)
        return common * np.polyval(a[::-1], x), common * np.polyval(b[::-1], x)
    return energy, radial


class Grid:
    """Quadrature over r1, r2 and s; angular averages are taken analytically."""
    def __init__(self, Z):
        def unit(n):
            y, w = np.polynomial.legendre.leggauss(n)
            return 0.5 * (y + 1), 0.5 * w
        y, wy = unit(90)
        v, wv = unit(40)
        u, wu = unit(32)
        rmax = 60.0 / Z
        R = (rmax * y**3)[:, None, None]
        wR = (3 * rmax * y**2 * wy)[:, None, None]
        t = (v**3)[None, :, None]
        wt = (3 * v**2 * wv)[None, :, None]
        length = 2 * np.arctanh(t)
        s = R * (1 - t) * np.exp(u[None, None, :] * length)
        ds = s * length * wu[None, None, :]
        w = 0.5 * s * ds * wR * wt / (R * t)
        big = (R + 0 * s).ravel()
        small = (R * t + 0 * s).ravel()
        self.r1 = np.concatenate([big, small])
        self.r2 = np.concatenate([small, big])
        self.s = np.concatenate([s.ravel(), s.ravel()])
        self.w = np.concatenate([w.ravel(), w.ravel()])
        r1, r2, s = self.r1, self.r2, self.s
        self.x = (r1**2 + r2**2 - s**2) / (2 * r1 * r2)
        self.p1 = (r1**2 - r2**2 + s**2) / (2 * r1 * s)
        self.p2 = (r1**2 - r2**2 - s**2) / (2 * r2 * s)


def transition(s_orb, p_orb, r):
    """Charge profile and the two current profiles of s1/2 -> p1/2, both m = +1/2."""
    Ps, Qs = s_orb(r)
    Pp, Qp = p_orb(r)
    return Pp * Ps + Qp * Qs, Pp * Qs, Qp * Ps


def exchange_charge(g, t1, t2, kernel):
    return np.sum(g.w * t1[0] * t2[0] * g.x / 3 * kernel)


def exchange_current(g, t1, t2, F, G):
    A1, A2 = t1[1], t2[1]
    C1, C2 = t1[1] + t1[2], t2[1] + t2[2]
    trace = 4*A1*A2*g.x**2 - 2*A1*C2 - 2*A2*C1 + 3*C1*C2
    along = (4*A1*A2*g.p1*g.p2*g.x - 2*A1*C2*g.p1**2
             - 2*A2*C1*g.p2**2 + C1*C2)
    return np.sum(g.w * (F * trace + G * along)) / 3


def direct_charge(g, orb1, orb2, kernel):
    P1, Q1 = orb1(g.r1)
    P2, Q2 = orb2(g.r2)
    return np.sum(g.w * (P1**2 + Q1**2) * (P2**2 + Q2**2) * kernel)


def direct_current(g, orb1, k1, orb2, k2, F, G):
    """Circulating currents -2*kappa*P*Q of j = 1/2, m = +1/2 orbitals."""
    P1, Q1 = orb1(g.r1)
    P2, Q2 = orb2(g.r2)
    currents = 4 * k1 * k2 * P1 * Q1 * P2 * Q2
    angular = F * 2 * g.x / 3 + G * g.r1 * g.r2 * (1 - g.x**2) / (3 * g.s**2)
    return np.sum(g.w * currents * angular)


def coulomb_gauge_tensor(s, q):
    """F and G of the retarded transverse kernel."""
    z = q * s
    phase = np.exp(1j * z)
    m = np.expm1(1j * z)
    f1 = (1j * z * phase - m) / z**2
    f2 = q * (-phase / z - 2 * (1j * z * phase - m) / z**3)
    return -phase / s - f1 / s, -(f2 - f1 / s)


# ---- two time orders: two two-level systems exchanging one quantum ----------
mode, gap, coupling, nmax = 1.0, 0.4, 0.005, 5
sx, sz, one = np.array([[0., 1.], [1., 0.]]), np.diag([1., -1.]), np.eye(2)
low = np.diag(np.sqrt(np.arange(1, nmax)), 1)
idb = np.eye(nmax)
k3 = lambda a, b, d: np.kron(np.kron(a, b), d)
H = (gap / 2 * (k3(sz, one, idb) + k3(one, sz, idb))
     + mode * k3(one, one, low.T @ low)
     + coupling * (k3(sx, one, low + low.T) + k3(one, sx, low + low.T)))
ev, evec = np.linalg.eigh(H)
up, down, vac = np.array([1., 0.]), np.array([0., 1.]), idb[0]
level = []
for sign in (1, -1):
    state = (k3(up, down, vac) + sign * k3(down, up, vac)) / np.sqrt(2)
    level.append(ev[np.argmax(np.abs(state @ evec))])
exchange_exact = 0.5 * (level[0] - level[1])
exchange_formula = -2 * mode * coupling**2 / (mode**2 - gap**2)
assert abs(exchange_exact / exchange_formula - 1) < 2e-3  # fourth-order terms remain

# ---- Fourier integrals with a frequency in the upper half plane -------------
qc, dist = 0.8 + 0.3j, 1.7


def sine_transform(fun):
    total = 0j
    for part, unit_factor in ((np.real, 1), (np.imag, 1j)):
        inner = quad(lambda k: part(fun(k)) * np.sin(k * dist), 0, 1)[0]
        outer = quad(lambda k: part(fun(k)), 1, np.inf, weight="sin", wvar=dist,
                     limlst=200)[0]
        total += unit_factor * (inner + outer)
    return 2 / (np.pi * dist) * total


fourier_1 = sine_transform(lambda k: k / (k**2 - qc**2))
fourier_2 = sine_transform(lambda k: 1 / (k * (k**2 - qc**2)))
assert abs(fourier_1 - np.exp(1j * qc * dist) / dist) < 1e-6
assert abs(fourier_2 - (np.exp(1j * qc * dist) - 1) / (qc**2 * dist)) < 1e-6

# ---- symbolic Hessian: retarded tensor and its zero-frequency limit ---------
X = sp.symbols("x y z", real=True)
qs = sp.symbols("q", positive=True)
rs = sp.sqrt(sum(v**2 for v in X))
hess = sp.hessian((sp.exp(sp.I * qs * rs) - 1) / (qs**2 * rs), X)
tensor = -sp.eye(3) * sp.exp(sp.I * qs * rs) / rs - hess
point = [sp.Rational(3, 10), sp.Rational(-7, 10), sp.Rational(11, 10)]
pv = np.array([float(v) for v in point])
pr = np.linalg.norm(pv)
nn = np.outer(pv, pv) / pr**2


def tensor_at(qvalue):
    values = dict(zip(X, point))
    values[qs] = qvalue
    return np.array([[complex(sp.N(tensor[i, j].subs(values), 40))
                      for j in range(3)] for i in range(3)])


F9, G9 = coulomb_gauge_tensor(pr, 0.9)
assert np.max(np.abs(tensor_at(sp.Rational(9, 10)) - F9*np.eye(3) - G9*nn)) < 1e-11
breit_tensor = -(np.eye(3) + nn) / (2 * pr)
limit_error = np.max(np.abs(tensor_at(sp.Rational(1, 10**8)) - breit_tensor))
assert limit_error < 1e-7

# ---- checks of orbitals, currents and quadrature in the limit of large c ----
big_c = 1000.0
g1 = Grid(1.0)
_, s_nr = orbital(1, -1, 1.0, big_c)
_, p_nr = orbital(2, 1, 1.0, big_c)
assert abs(direct_charge(g1, s_nr, s_nr, 1 / g1.s) - 5 / 8) < 1e-5
contact = big_c**2 * direct_current(g1, s_nr, -1, s_nr, -1, -1 / g1.s, 0)
assert abs(contact + 1 / 12) < 1e-5
moments = []
for orb, kap in ((s_nr, -1), (p_nr, 1)):
    moments.append(kap * quad(lambda r: r * orb(r)[0] * orb(r)[1], 0, 60,
                              limit=200)[0])
assert abs(moments[1] / moments[0] - 1 / 3) < 1e-4  # Lande factors 2/3 and 2


# ---- exchange integral 1s <-> 2p1/2 in both gauges --------------------------
def study(Z, c):
    g = Grid(Z)
    e1, s_orb = orbital(1, -1, Z, c)
    e2, p_orb = orbital(2, 1, Z, c)
    t1, t2 = transition(s_orb, p_orb, g.r1), transition(s_orb, p_orb, g.r2)
    q = (e2 - e1) / c
    phase = np.exp(1j * q * g.s)
    out = {"e1": e1, "e2": e2, "omega": e2 - e1, "q": q}
    out["coulomb"] = exchange_charge(g, t1, t2, 1 / g.s)
    out["distance"] = exchange_charge(g, t1, t2, g.s)
    out["gaunt"] = exchange_current(g, t1, t2, -1 / g.s, 0)
    out["breit"] = exchange_current(g, t1, t2, -0.5 / g.s, -0.5 / g.s)
    out["gauge"] = exchange_current(g, t1, t2, 0.5 / g.s, -0.5 / g.s)
    out["ret_charge"] = exchange_charge(g, t1, t2, (phase - 1) / g.s)
    out["feynman"] = (exchange_charge(g, t1, t2, phase / g.s)
                      + exchange_current(g, t1, t2, -phase / g.s, 0))
    F, G = coulomb_gauge_tensor(g.s, q)
    out["coulomb_gauge"] = out["coulomb"] + exchange_current(g, t1, t2, F, G)
    out["err_gaunt"] = out["feynman"].real - out["coulomb"] - out["gaunt"]
    out["err_breit"] = out["feynman"].real - out["coulomb"] - out["breit"]
    out["gauge_formula"] = -0.5 * q**2 * out["distance"]
    return out


charges = (20, 40, 60, 80)
results = {Z: study(float(Z), C) for Z in charges}
for res in results.values():
    assert abs(res["gauge"] / res["gauge_formula"] - 1) < 1e-7
    assert abs(res["feynman"] - res["coulomb_gauge"]) < 1e-8 * abs(res["feynman"])
    assert abs(res["err_breit"]) < abs(res["err_gaunt"])

# order in 1/c of the real part that each zero-frequency limit leaves out
near, far = study(10.0, C), study(10.0, 2 * C)
order_gaunt = np.log2(abs(near["err_gaunt"] / far["err_gaunt"]))
order_breit = np.log2(abs(near["err_breit"] / far["err_breit"]))
assert abs(order_gaunt - 2) < 0.1 and abs(order_breit - 4) < 0.1

# off-shell matrix element: electron 1 goes 1s -> 2p, electron 2 goes 3p -> 1s
Z = 80.0
g = Grid(Z)
e1, s_orb = orbital(1, -1, Z, C)
e2, p_orb = orbital(2, 1, Z, C)
e3, p3_orb = orbital(3, 1, Z, C)
ta, tb = transition(s_orb, p_orb, g.r1), transition(s_orb, p3_orb, g.r2)
off_gauge = exchange_current(g, ta, tb, 0.5 / g.s, -0.5 / g.s)
off_formula = ((e2 - e1) * (e1 - e3) / (2 * C**2)
               * exchange_charge(g, ta, tb, g.s))
assert abs(off_gauge / off_formula - 1) < 1e-7

# orbitals from two different potentials: the energy formula must fail
Z_other = 75.0
e2x, px_orb = orbital(2, 1, Z_other, C)
tx1, tx2 = transition(s_orb, px_orb, g.r1), transition(s_orb, px_orb, g.r2)
mixed_gauge = exchange_current(g, tx1, tx2, 0.5 / g.s, -0.5 / g.s)
mixed_formula = (-0.5 * ((e2x - e1) / C)**2
                 * exchange_charge(g, tx1, tx2, g.s))
assert abs(mixed_gauge / mixed_formula - 1) > 1e-3

# direct terms for 1s 2p1/2, both with m = +1/2 (J = 1, M = 1)
J_coul = direct_charge(g, s_orb, p_orb, 1 / g.s)
J_gaunt = direct_current(g, s_orb, -1, p_orb, 1, -1 / g.s, 0)
J_breit = direct_current(g, s_orb, -1, p_orb, 1, -0.5 / g.s, -0.5 / g.s)
J_gauge = direct_current(g, s_orb, -1, p_orb, 1, 0.5 / g.s, -0.5 / g.s)
assert abs(J_gauge) < 1e-8 * abs(J_gaunt)

res = results[80]
E_coul = J_coul - res["coulomb"]
E_gaunt = J_gaunt - res["gaunt"]
E_breit = J_breit - res["breit"]
E_full = J_coul + J_gaunt - res["feynman"].real


def show(label, value, unit="hartree", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("speed of light c", C, "a.u.")
print(f"two-level model, exchange by diagonalization: {exchange_exact:.6e} (model units)")
print(f"two-level model, sum of two time orders: {exchange_formula:.6e} (model units)")
print(f"largest deviation from Breit tensor at q = 1e-8: {limit_error:.1e} a.u.")
print("Z = 80, point nucleus, 1s 2p1/2 J=1 M=1, first order")
show("energy of 1s", e1)
show("energy of 2p1/2", e2)
show("photon frequency omega", res["omega"])
show("q = omega/c", res["q"], "1/bohr")
show("exchange element of r12", res["distance"], "bohr", 8)
show("exchange Coulomb", res["coulomb"])
show("exchange Gaunt", res["gaunt"])
show("exchange Breit", res["breit"])
show("exchange gauge term from operator", res["gauge"], digits=8)
show("exchange gauge term from -q^2<r12>/2", res["gauge_formula"], digits=8)
show("exchange charge retardation, real part", res["ret_charge"].real)
show("exchange full Feynman gauge, real part", res["feynman"].real, digits=8)
show("exchange full Coulomb gauge, real part", res["coulomb_gauge"].real, digits=8)
show("exchange full Feynman gauge, imaginary part", res["feynman"].imag, digits=8)
show("exchange full Coulomb gauge, imaginary part", res["coulomb_gauge"].imag, digits=8)
show("exchange full minus Coulomb-Gaunt, real part", res["err_gaunt"])
show("exchange full minus Coulomb-Breit, real part", res["err_breit"])
show("direct Coulomb", J_coul)
show("direct Gaunt", J_gaunt)
show("direct Breit", J_breit)
print(f"direct gauge term: {J_gauge:.1e} hartree")
show("direct minus exchange, Coulomb", E_coul)
show("direct minus exchange, Gaunt", E_gaunt)
show("direct minus exchange, Breit", E_breit)
show("Gaunt energy converted", E_gaunt * EV, "eV", 3)
show("Breit energy converted", E_breit * EV, "eV", 3)
show("total interaction, Coulomb-Gaunt", E_coul + E_gaunt)
show("total interaction, Coulomb-Breit", E_coul + E_breit)
show("total interaction, full one-photon, real part", E_full)
show("off-shell gauge element from operator", off_gauge, digits=8)
show("off-shell gauge element from energies", off_formula, digits=8)
show("unequal potentials (80 and 75), gauge from operator", mixed_gauge)
show("unequal potentials (80 and 75), gauge from energies", mixed_formula)
show("Z = 10, order in 1/c of Coulomb-Gaunt error, real part", order_gaunt, "", 3)
show("Z = 10, order in 1/c of Coulomb-Breit error, real part", order_breit, "", 3)
print("exchange in hartree: Z, Gaunt, Breit, gauge term, real part of full minus Coulomb-Breit")
for Zi in charges:
    row = results[Zi]
    print(f"{Zi:3d} {row['gaunt']:.6f} {row['breit']:.6f} "
          f"{row['gauge']:.6f} {row['err_breit']:.6f}")
print("finished without a failed check")
```

Running it gives:

```
speed of light c: 137.035999 a.u.
two-level model, exchange by diagonalization: -5.952111e-05 (model units)
two-level model, sum of two time orders: -5.952381e-05 (model units)
largest deviation from Breit tensor at q = 1e-8: 6.7e-09 a.u.
Z = 80, point nucleus, 1s 2p1/2 J=1 M=1, first order
energy of 1s: -3532.192093 hartree
energy of 2p1/2: -904.847783 hartree
photon frequency omega: 2627.344309 hartree
q = omega/c: 19.172658 1/bohr
exchange element of r12: -0.00047050 bohr
exchange Coulomb: 0.475350 hartree
exchange Gaunt: -0.649767 hartree
exchange Breit: -0.563292 hartree
exchange gauge term from operator: 0.08647545 hartree
exchange gauge term from -q^2<r12>/2: 0.08647545 hartree
exchange charge retardation, real part: 0.068188 hartree
exchange full Feynman gauge, real part: -0.08808748 hartree
exchange full Coulomb gauge, real part: -0.08808748 hartree
exchange full Feynman gauge, imaginary part: -0.10771346 hartree
exchange full Coulomb gauge, imaginary part: -0.10771346 hartree
exchange full minus Coulomb-Gaunt, real part: 0.086330 hartree
exchange full minus Coulomb-Breit, real part: -0.000145 hartree
direct Coulomb: 24.074941 hartree
direct Gaunt: -0.500470 hartree
direct Breit: -0.500470 hartree
direct gauge term: -7.6e-16 hartree
direct minus exchange, Coulomb: 23.599591 hartree
direct minus exchange, Gaunt: 0.149297 hartree
direct minus exchange, Breit: 0.062821 hartree
Gaunt energy converted: 4.063 eV
Breit energy converted: 1.709 eV
total interaction, Coulomb-Gaunt: 23.748888 hartree
total interaction, Coulomb-Breit: 23.662412 hartree
total interaction, full one-photon, real part: 23.662558 hartree
off-shell gauge element from operator: 0.04334136 hartree
off-shell gauge element from energies: 0.04334136 hartree
unequal potentials (80 and 75), gauge from operator: 0.070476 hartree
unequal potentials (80 and 75), gauge from energies: 0.080828 hartree
Z = 10, order in 1/c of Coulomb-Gaunt error, real part: 2.001
Z = 10, order in 1/c of Coulomb-Breit error, real part: 3.986
exchange in hartree: Z, Gaunt, Breit, gauge term, real part of full minus Coulomb-Breit
 20 -0.008671 -0.007307 0.001364 0.000004
 40 -0.071358 -0.060443 0.010916 0.000111
 60 -0.253261 -0.216477 0.036784 0.000515
 80 -0.649767 -0.563292 0.086475 -0.000145
finished without a failed check
```
